\section*{Bloch-mode matching and unitary scattering at a tight-binding grain boundary}

\section{Definitions and conventions}

Two semi-infinite crystals, the leads, meet at a boundary region. The basis is orthonormal and electrons are independent. A lead cell has $n$ orbitals, a Hermitian block $H_0$, and a coupling $V=H_{j,j+1}$ from cell $j$ to cell $j+1$, with $j$ increasing to the right. $V$ may be singular. At real energy $E$ the amplitudes obey
\begin{equation}
V^\dagger\psi_{j-1}+(H_0-E)\psi_j+V\psi_{j+1}=0. \label{eq:layer}
\end{equation}
A mode is $\psi_j=\lambda^j u$. It is open if $|\lambda|=1$, with $\lambda=e^{i\theta}$ and $u^\dagger u=1$; otherwise it is a tail. The rate $f=dE/d\theta$ is an energy, and $f/\hbar$ is the number of cells crossed per unit time.

Subscripts $L,R$ mark the leads. The left cells are $\dots,-1,0$; the boundary region has block $H_C$ and amplitudes $c$; the right cells are $0',1',\dots$. $K_L$ couples cell $0$ to the region and $K_R$ couples the region to cell $0'$. The leads do not couple directly. $E$ is assumed to lie away from band edges, where $f=0$.

\section{The quadratic eigenproblem}

Inserting the mode in \eqref{eq:layer} and multiplying by $\lambda^{1-j}$ gives
\begin{equation}
P(\lambda)u=\left[V^\dagger+\lambda(H_0-E)+\lambda^2V\right]u=0 .
\end{equation}
With $w=\lambda u$ this becomes linear:
\begin{equation}
\begin{pmatrix}0&1\\-V^\dagger&E-H_0\end{pmatrix}\begin{pmatrix}u\\w\end{pmatrix}
=\lambda\begin{pmatrix}1&0\\0&V\end{pmatrix}\begin{pmatrix}u\\w\end{pmatrix}. \label{eq:pencil}
\end{equation}
The first row is $w=\lambda u$; the second then reproduces $P(\lambda)u=0$. No inverse of $V$ is needed. A generalized Schur (QZ) solver returns $\lambda=\alpha/\beta$ as a pair, so $\beta=0$ is harmless. The mode is read from $u$ if $|\lambda|\le1$ and from $w$ if $|\lambda|>1$, which avoids the small half of the vector.

At $\lambda=0$ the left side of \eqref{eq:pencil} vanishes, so $w=0$ and $V^\dagger u=0$. At $\lambda=\infty$ the right-hand matrix annihilates the vector, so $u=0$ and $Vw=0$. These modes occupy one cell next to the boundary and nothing beyond it.

Because $H_0$ is Hermitian,
\begin{equation}
P(\lambda)^\dagger=V+\lambda^*(H_0-E)+\lambda^{*2}V^\dagger
=\lambda^{*2}P(1/\lambda^*),
\end{equation}
so finite non-zero factors occur in pairs $\lambda,1/\lambda^*$. Each tail decaying to the right has a partner decaying to the left. On the unit circle the partner of $\lambda$ is $\lambda$ itself, and the pairing gives no direction.

Assume that $\det P$ is not identically zero and that $\lambda=0,\infty$ have full sets of eigenvectors. If $V$ has rank $r$, there are $n-r$ modes at each of them and $2r$ others. Periodic bands cross $E$ upward as often as downward, so open modes divide equally by direction. Each outgoing set therefore has $(n-r)+r=n$ members.

\section{Flux and the sorting of modes}

From $i\hbar\,\dot\psi_j=V^\dagger\psi_{j-1}+H_0\psi_j+V\psi_{j+1}$, the $H_0$ terms cancel in $d(\psi_j^\dagger\psi_j)/dt$. What remains is $J_{j-1}-J_j$, with
\begin{equation}
J_j=\frac{i}{\hbar}\left(\psi_j^\dagger V\psi_{j+1}-\psi_{j+1}^\dagger V^\dagger\psi_j\right),
\end{equation}
the current from cell $j$ to $j+1$. For an open mode,
\begin{equation}
\hbar J=i\lambda u^\dagger Vu-i\lambda^*u^\dagger V^\dagger u
=u^\dagger\frac{dH(\theta)}{d\theta}u=f,
\end{equation}
where $H(\theta)=H_0+Ve^{i\theta}+V^\dagger e^{-i\theta}$. The last equality holds because $u$ is a normalized eigenvector of a Hermitian matrix.

For two solutions $\psi,\varphi$ at the same $E$, define
\begin{equation}
W_j=i\left(\psi_j^\dagger V\varphi_{j+1}-\psi_{j+1}^\dagger V^\dagger\varphi_j\right).
\end{equation}
Equation \eqref{eq:layer} for $\varphi$, and its adjoint for $\psi$, give
\begin{align}
\psi_j^\dagger V\varphi_{j+1}&=-\psi_j^\dagger V^\dagger\varphi_{j-1}-\psi_j^\dagger(H_0-E)\varphi_j,\\
\psi_{j+1}^\dagger V^\dagger\varphi_j&=-\psi_{j-1}^\dagger V\varphi_j-\psi_j^\dagger(H_0-E)\varphi_j .
\end{align}
Subtraction gives $W_j=W_{j-1}$. For modes $a,b$, $W_j=(\lambda_a^*\lambda_b)^jF_{ab}$, hence
\begin{equation}
(\lambda_a^*\lambda_b-1)F_{ab}=0,\quad
F_{ab}=i\left(\lambda_bu_a^\dagger Vu_b-\lambda_a^*u_a^\dagger V^\dagger u_b\right). \label{eq:orth}
\end{equation}
A single tail carries no flux. A decaying tail together with its growing partner can carry flux, as in tunnelling through a finite barrier.

Open modes are sorted by the sign of $f$, not by the sign of $\theta$. The same rule follows from causality: for $E\to E+i\eta$, first-order expansion gives $f\,\delta\theta=i\eta$ and
\begin{equation}
\ln|\lambda|=-\eta/f ,
\end{equation}
so forward modes move inside the unit circle.

If several open modes share one $\lambda$, \eqref{eq:orth} does not remove their cross terms. Take an orthonormal basis $Q$ of their subspace and diagonalize the Hermitian matrix $i\lambda Q^\dagger VQ+\mathrm{h.c.}$ Its eigenvalues are the rates and its eigenvectors the required modes. One subspace may contain both directions, so this step must precede sorting.

\section{Matching}

Let the columns of $U_L$ be the $n_L$ left outgoing modes: open with $f<0$, or $|\lambda|>1$. Let $M_L$ be the diagonal matrix of $1/\lambda$, zero for infinite modes. Let $U_R$ hold the $n_R$ right outgoing modes, open with $f>0$ or $|\lambda|<1$, and $\Lambda_R$ their factors. For an incoming left mode $u,\lambda$,
\begin{align}
\psi_0&=u+U_L\rho,&\psi_{-1}&=\lambda^{-1}u+U_LM_L\rho,\\
\psi_{0'}&=U_R\tau,&\psi_{1'}&=U_R\Lambda_R\tau .
\end{align}
Cells farther out satisfy their equations by construction. Those of cell $0$, the region and cell $0'$ are
\begin{equation}
\begin{pmatrix}
D_L&K_L&0\\
K_L^\dagger U_L&H_C-E&K_RU_R\\
0&K_R^\dagger&D_R
\end{pmatrix}
\begin{pmatrix}\rho\\c\\\tau\end{pmatrix}
=-\begin{pmatrix}\lambda^{-1}V_L^\dagger u+(H_L-E)u\\K_L^\dagger u\\0\end{pmatrix}, \label{eq:match}
\end{equation}
with $D_L=V_L^\dagger U_LM_L+(H_L-E)U_L$ and $D_R=(H_R-E)U_R+V_RU_R\Lambda_R$. Equations and unknowns both number $n_L+n_C+n_R$. For incidence from the right the source is $-(0,\;K_Ru,\;(H_R-E)u+\lambda V_Ru)$. No factor exceeds one in modulus.

\section{Unitarity, and what it does not show}

Treat cell $0$, the region and cell $0'$ as one Hermitian block. Multiply its equation for $\varphi$ by $\psi^\dagger$ and subtract the adjoint equation for $\psi$ times $\varphi$. All internal terms cancel, leaving
\begin{equation}
i(\psi_{0'}^\dagger V_R\varphi_{1'}-\psi_{1'}^\dagger V_R^\dagger\varphi_{0'})
=i(\psi_{-1}^\dagger V_L\varphi_0-\psi_0^\dagger V_L^\dagger\varphi_{-1}).
\end{equation}
Let $a$ and $b=Aa$ be the incoming and outgoing open amplitudes of $\psi$, and $a',b'$ those of $\varphi$. Tails drop out by \eqref{eq:orth}, since two members of one outgoing tail set never have $\lambda_a^*\lambda_b=1$. Terms with $\lambda=0$ or $\infty$ vanish because $V^\dagger u=0$ or $Vu=0$. With positive diagonal matrices $|f|$,
\begin{equation}
b_R^\dagger|f|b_R'-a_R^\dagger|f|a_R'=a_L^\dagger|f|a_L'-b_L^\dagger|f|b_L'.
\end{equation}
Collecting incoming and outgoing terms for arbitrary $a,a'$ gives $A^\dagger|f_{\rm out}|A=|f_{\rm in}|$. Therefore
\begin{equation}
S=|f_{\rm out}|^{1/2}A\,|f_{\rm in}|^{-1/2},\qquad S^\dagger S=1 .
\end{equation}

The proof uses the absence of reciprocal partners within the tail set, not decay. If all finite right tails are replaced by their growing partners, $S$ remains unitary although the state is unphysical. Unitarity is thus a necessary check, and transmission needs a second one.

A mode-free check uses the retarded lead surface functions $g_{L,R}$. Eliminating the leads gives
\begin{equation}
G=(E+i\eta-H_C-\Sigma_L-\Sigma_R)^{-1},
\end{equation}
with $\Sigma_L=K_L^\dagger g_LK_L$, $\Sigma_R=K_Rg_RK_R^\dagger$ and $\Gamma=i(\Sigma-\Sigma^\dagger)$. A standing state $\chi_k$ of the detached left lead drives $c=GK_L^\dagger\chi_k$ and loses probability to the right at rate $c^\dagger\Gamma_Rc/\hbar$. Since $\sum_k2\pi\delta(E-E_k)\chi_k\chi_k^\dagger=i(g_L-g_L^\dagger)$, the current per unit energy is $\mathrm{Tr}[\Gamma_RG\Gamma_LG^\dagger]/(2\pi\hbar)$. A filled open channel supplies $1/(2\pi\hbar)$, so the trace is $T$, the sum of all transmission probabilities. Exchanging $L$ and $R$ leaves $T$ unchanged, because $S$ is unitary.

\section{Pseudocode and cost}

\begin{verbatim}
modes(H0, V, E):
  solve the pencil by QZ, keeping (alpha, beta)
  keep finite nonzero lambda; read u from the larger half
  for each group of equal lambda on the unit circle:
    Q = orthonormal basis of the group
    diagonalize i*lambda*Q^H V Q + h.c.
    f > 0 -> forward;  f < 0 -> backward
    |f| below tolerance -> stop: band edge
  forward  += {|lambda| < 1} + kernel(V^H), factor 0
  backward += {|lambda| > 1} + kernel(V), inverse factor 0
  require n members in each set

scatter:
  find the modes of both leads
  solve the matching system for all incoming open modes
  scale by sqrt(|f_out| / |f_in|)
  check S^H S = 1, and T against the Green function
\end{verbatim}

The dense pencil costs $O((2n)^3)$ per lead and energy, and dense matching $O((n_L+n_C+n_R)^3)$. If the region is a chain of $N$ blocks of size $n$, block elimination reduces the latter to $O(Nn^3)$.

\section{Stability and failure modes}

\paragraph{Band edges.} Near an edge $E-E_0\simeq\frac12E''\theta^2$, so two factors merge and $f\to0$. Rounding $\epsilon$ splits a double root by order $\sqrt\epsilon\approx10^{-8}$. The prefactor grows as the band flattens, so the splitting can exceed a unit-circle tolerance of $10^{-7}$ on $|\ln|\lambda||$, and the two modes may then be mistaken for tails. The energy should be moved away from the edge.

\paragraph{Degenerate modes.} A lead made of six-site rings, with all hoppings $-1$ and $E=-0.7$, has pairs of open modes with equal $\lambda$. With a random Hermitian boundary the largest element of $|S^\dagger S-1|$, called the defect below, is $1.8\times10^{-15}$ with orthonormal modes. It is $0.94$ if one vector of each pair is replaced by the normalized sum of both.

\paragraph{Defective zero factors.} If $\lambda=0$ lacks eigenvectors, the member count falls below $n$ in exact arithmetic. In floating point the defective zero generally splits into spurious factors of order $\sqrt\epsilon\approx10^{-8}$; a tighter zero tolerance keeps them as finite tails, and the count then exceeds $n$. An ordered QZ basis $(Z_1,Z_2)$ of the decaying subspace can then replace the tail columns of $U_R$ and $U_R\Lambda_R$ by $Z_1$ and $Z_2$, because $(\psi_j,\psi_{j+1})$ lies in that subspace.

\paragraph{Bound states.} A boundary state at exactly $E$ makes \eqref{eq:match} singular. Its open amplitudes vanish by flux conservation, so adding it to a solution does not change $S$.

\paragraph{The reference can fail.} Surface functions can be found by decimation, which removes every second cell repeatedly. For a chain with unit hopping at $E=0$, the first step gives effective hopping $1/(i\eta)$ and an energy denominator $i\eta-2/(i\eta)$. Their ratio is $-(2+\eta^2)$, next to a band edge. For $\eta=10^{-7}$, $\eta^2=10^{-14}$ is only some twenty times the spacing of double-precision numbers near 2. The surface function obeys $g=-1/g$, whose retarded root is $-i$. Two such chains with opposite hopping have opposite movers at the same $\lambda$, and $g=-i$ for both. After random mixing of their orbitals, the largest error of decimation in an element of the surface function is $5\times10^{-3}$. With coupling to a random boundary, modes give $T=1.890848$, as does the Green function with $g=-i$.

\paragraph{Unequal leads.} Twenty random pairs of leads, with 4 and 5 orbitals per cell and couplings of rank 2 and 3, had 35 open channels in all. The largest defect was $8\times10^{-14}$, and $T$ differed from the Green-function value by at most $6.4\times10^{-6}$.

\section{A mirror tilt boundary}

The example is one (001) metal plane of a TiN-like liner. The metal sublattice is face-centred cubic, so the plane is a square lattice, and $d_{xy}$ lobes point at in-plane neighbours. Rough inputs are spacing $a=0.30$ nm, hopping $-t$ with $t=0.60$ eV, and $E=-1.20$ eV from the band centre. The filling per spin is then 0.185, near the $1/6$ of one electron shared by three $t_{2g}$ orbitals.

The coincidence cell is a square of side $L=\sqrt5a=0.671$ nm with five sites, in layers $L/5$ apart. Layer $m\le0$ has its site at height $2mL/5$ modulo $L$; the right grain is the mirror image, sharing layer 0. Hopping is $-t(a/d)^5$ for $d<1.2a$. The one new bond joins layers $\pm1$ at $d=2a/\sqrt5$ and is stronger by $(\sqrt5/2)^5=1.75$. Layers $-2$ to $2$ form the boundary region. Hopping reaches two layers, so $V$ has rank 2 and each outgoing set has three modes of zero extent.

Let $k$ be the wavevector along the boundary. At $kL=0$, with $s$ the phase per layer,
\begin{equation}
E=-2t(\cos2s+\cos s),\qquad \lambda=e^{5is}.
\end{equation}
Here $-E/2t=1$, so $2\cos^2s+\cos s-2=0$ and $\cos s=(-1\pm\sqrt{17})/4$. The upper root gives $s=0.675$ and
\begin{equation}
f=\frac{2t}{5}(2\sin2s+\sin s)=0.618\ \mathrm{eV}.
\end{equation}
The phase $5s$ folds to $-2.909$ rad: a forward mode has negative phase, and sorting by phase would reverse it. The lower root gives $s=\pi+i\kappa$ with $\cosh\kappa=(1+\sqrt{17})/4$ and the tail $\lambda=-e^{-5\kappa}=-0.0256$. The eigensolver reproduces all three values.

At $kL=1$ there is one open channel and one finite tail with $|\lambda|=0.034$. Matching gives $T=0.901862$ and $R=0.098138$; the Green function gives the same $T$ to the digits shown. Omitting all tails and solving by least squares gives a defect of 0.0235. Using the growing right tail gives a defect of only $5\times10^{-12}$, but $T=0.9256$, which is 2.6\% above the correct $T$.

At $kL=3$ two channels are open, with rates 0.300 and 0.144 eV. The first transmits $0.216+0.259=0.475$ and reflects 0.525; the second transmits $0.18445+0.20019=0.38464$ and reflects 0.61536. Thus $T=0.860$ out of two. Without the flux factors the defect is 0.54.

\subsection{Zone average and resistance}

Averaging over 120 midpoints of $0<kL<\pi$ gives $N=1.083$ open channels and $T=0.741$ per period $L$. The other half-zone adds nothing new: time reversal maps $k$ to $-k$ and exchanges the directions, which have equal $T$. The width of the Fermi contour projected on the boundary gives $N=1.081$, within the grid resolution $1/120$.

To turn $T$ into a resistance, suppose that all metal planes are like this one. They are $a/\sqrt2$ apart, so one period has area $\mathcal A=0.1423$ nm$^2$. This is a simplification: in the face-centred cubic lattice alternate planes are shifted by half a diagonal of the square lattice, and the mirror would leave two of their sites only $a/\sqrt5=0.134$ nm apart. Those planes must relax and are not modelled here. For the stack of identical planes, subtracting the ballistic contact term of the perfect $d_{xy}$ crystal gives
\begin{equation}
\gamma=\frac{h}{2e^2}\mathcal A\left(\frac1T-\frac1N\right)
=7.8\times10^{-12}\ \Omega\,\mathrm{cm}^2,
\end{equation}
that is, $7.8\times10^{-16}\ \Omega\,\mathrm{m}^2$. The subtracted term is $1.7\times10^{-11}\ \Omega\,\mathrm{cm}^2$. The subtraction supposes that scattering in the grains restores an even population of channels.

\subsection{Comparison with a real liner}

With boundaries every 10 nm, adding incoherently in series, $\gamma$ would contribute $7.8\ \mu\Omega\,$cm. Thin TiN films have resistivities of very roughly tens to hundreds of $\mu\Omega\,$cm. This compares scales only and does not support the model, which treats all planes as alike and leaves out the current carried by the other two $t_{2g}$ orbitals. For a rough damping $\hbar/\tau=0.2$ eV, with $\tau$ the mean time between collisions, the mean free path is 2.0 nm, about three periods $L$, so roughly two thirds of the electrons cross the few layers of the boundary without a collision, and the ballistic treatment is only marginally valid at this damping. Adding boundaries 10 nm apart incoherently is a separate assumption, because elastic collisions do not destroy phase coherence. The following changes are relative to $T=0.742$ on a 60-point grid, with other inputs fixed. Thermal averaging at 378 K changes $T$ by less than 0.001. Shifting the site energies of layers $-1,0,1$ by $+0.3$ or $-0.3$ eV gives 0.876 or 0.673, that is $\gamma=4.0\times10^{-12}$ or $1.0\times10^{-11}\ \Omega\,\mathrm{cm}^2$. Rotating the $d$ lobes with their grains, layer 0 following the left grain, gives 0.688. The rest of the $d$-band structure is an omission of similar size for $\gamma$. With canonical $d$-bond ratios $\sigma:\pi:\delta=-6:4:-1$, coupling between planes has an rms value of 0.78 eV on the Fermi contour, and mixing of $d_{xy}$ with another $t_{2g}$ orbital 0.59 eV, both comparable with $t$. As a proxy for the former, moving $E$ down or up by 0.78 eV gives $T=0.434$ with $N=0.600$, or $T=1.022$ with $N=1.517$. The formula above then gives $\gamma=1.2\times10^{-11}$ or $5.9\times10^{-12}\ \Omega\,\mathrm{cm}^2$. Orbital mixing, nitrogen $p$ states, atomic relaxation, impurities and self-consistent charge remain outside these estimates.

\section*{Numbers as computed}
\begin{verbatim}
spacing a = 0.30 nm; hopping t = 0.60 eV; E = -1.20 eV
coincidence period L = 0.6708 nm; area per period = 0.1423 nm2
band filling per spin = 0.1848
rank of V = 2 of 5
kL=0: forward lam = -0.97301-0.23075i
kL=0: forward phase = -2.9087 rad
kL=0: forward rate = 0.61828 eV
kL=0: decaying lam = -0.02562-0.00000i
kL=1: forward lam = -0.99988-0.01549i
kL=1: forward rate = 0.62532 eV
kL=1: finite decaying lam = -0.01563-0.03000i
kL=1: zero-lam modes = 3
kL=1: T from modes = 0.901862; R = 0.098138
kL=1: T from Green function = 0.901862
kL=1: unitarity defect = 1.9e-15
kL=1: defect with tails omitted = 0.0235
kL=1: growing tail, defect = 4.7e-12; T = 0.925577
kL=3: left incoming 1: lam = -0.24127+0.97046i, rate = 0.30021 eV
kL=3: left incoming 2: lam = +0.85665+0.51590i, rate = 0.14384 eV
kL=3: from left 1: R to 1,2 = 0.27424, 0.25067; T to 1,2 = 0.21621, 0.25887
kL=3: from left 2: R to 1,2 = 0.32509, 0.29027; T to 1,2 = 0.18445, 0.20019
kL=3: total T = 0.859720; unitarity defect = 6.3e-15
kL=3: defect without flux factors = 0.5369
random leads: channels = 35, defect = 8.1e-14
random leads: largest T difference from Green = 6.4e-06
ring lead: defect resolved = 1.8e-15, unresolved = 0.9403
opposite movers, band centre: T modes = 1.890848, Green = 1.890848
opposite movers, 1 rad: T modes = 1.231382, Green = 1.231382
decimation error of surface function at band centre = 5.1e-03
open channels per period: contour = 1.0811
60 k points: channels = 1.0833, T = 0.7417
120 k points: channels = 1.0833, T = 0.7414
transmission per open channel = 0.6844
ballistic contact term = 1.695e-11 ohm cm2
specific boundary resistance = 7.818e-12 ohm cm2
thermal energy at 378 K = 0.0326 eV; T = 0.7411
site shift +/-0.3 eV: T = 0.8761, 0.6728
with d-lobe misorientation: T = 0.6881
interplane coupling rms = 0.781 eV
energy lowered by this rms: channels = 0.6000, T = 0.4340
energy raised by this rms: channels = 1.5167, T = 1.0218
xy-xz orbital mixing rms = 0.591 eV
damping = 0.2 eV; mean free path = 2.00 nm
\end{verbatim}
